# Allowed chemical potentials of a multicomponent oxide by vertex enumeration: a numerical check

```python
"""
Allowed chemical potentials of a multicomponent oxide.

Result under test: the set of chemical potentials mu (eV per atom, counted from
the pure elements) with  n.mu = H_target  and  a_k.mu <= H_k  for all competing
phases k is a bounded polytope. Its vertices follow from solving the target
equation with every independent set of N-1 competitor equalities and keeping
feasible solutions. It is non-empty exactly when H_target <= E_hull, the lowest
energy of a decomposition of the target into competitors.

Symbols: n, a_k = atoms per formula unit in the order A, B, D, O;
H = formation energy per formula unit (eV, 0 K, zero-point energy included).
A and B are trivalent model cations, D is a divalent one. The energies are round
model values, roughly in the regime of In-Ga-Zn oxide.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog
from scipy.spatial import ConvexHull, HalfspaceIntersection
from scipy.stats import norm

rng = np.random.default_rng(7)
k_ev = const.k / const.e


def merge_points(points, tol=1e-7):
    kept = []
    for point in points:
        if all(np.max(np.abs(point - other)) > tol for other in kept):
            kept.append(point)
    return np.array(kept)


def allowed_vertices(comp, energy, eq_rows, eq_values):
    """Enumerate vertices; integer rows make every nonzero |determinant| >= 1."""
    eq_rows, eq_values = np.atleast_2d(eq_rows), np.atleast_1d(eq_values)
    free = comp.shape[1] - len(eq_rows)
    sets = np.array(list(combinations(range(len(comp)), free)))
    rows = np.broadcast_to(eq_rows, (len(sets),) + eq_rows.shape)
    values = np.broadcast_to(eq_values, (len(sets), len(eq_values)))
    matrices = np.concatenate([comp[sets], rows], axis=1)
    rhs = np.concatenate([energy[sets], values], axis=1)
    regular = np.abs(np.linalg.det(matrices)) > 0.5
    points = np.linalg.solve(matrices[regular], rhs[regular][..., None])[..., 0]
    feasible = np.all(points @ comp.T <= energy + 1e-9, axis=1)
    return merge_points(points[feasible])


def same_set(first, second, tol=1e-6):
    if len(first) == 0 or len(second) == 0:
        return len(first) == len(second)
    gap = np.max(np.abs(first[:, None, :] - second[None, :, :]), axis=2)
    return gap.min(axis=0).max() < tol and gap.min(axis=1).max() < tol


def strict_interior_point(comp, energy, target, h_target):
    """Maximize n.mu over the competitor inequalities, then shift all mu down."""
    best = linprog(-target, A_ub=comp, b_ub=energy, bounds=(None, None))
    assert best.status == 0
    return best.x - (-best.fun - h_target) / target.sum(), -best.fun


def dual_hull_vertices(comp, energy, target, h_target, interior):
    """Independent road: eliminate the third species and use a dual convex hull."""
    keep = [0, 1, 3]
    ratio = comp[:, 2] / target[2]
    rows = comp[:, keep] - ratio[:, None] * target[keep]
    rhs = energy - ratio * h_target
    cut = HalfspaceIntersection(np.column_stack([rows, -rhs]), interior[keep])
    found = cut.intersections
    third = (h_target - found @ target[keep]) / target[2]
    return np.column_stack([found[:, 0], found[:, 1], third, found[:, 2]])


# ---------------- model phases ----------------
phases = {
    "A": ((1, 0, 0, 0), 0.0), "B": ((0, 1, 0, 0), 0.0),
    "D": ((0, 0, 1, 0), 0.0), "O2": ((0, 0, 0, 1), 0.0),
    "A2O3": ((2, 0, 0, 3), -9.5), "B2O3": ((0, 2, 0, 3), -11.0),
    "DO": ((0, 0, 1, 1), -3.5), "B2DO4": ((0, 2, 1, 4), -14.6),
    "ABD2O5": ((1, 1, 2, 5), -17.45)}
names = list(phases)
comp = np.array([phases[name][0] for name in names], float)
energy = np.array([phases[name][1] for name in names])
target, h_target = np.array([1.0, 1.0, 1.0, 4.0]), -13.9
is_compound = np.count_nonzero(comp, axis=1) > 1

# ---------------- vertices, checked by the dual hull ----------------
vertices = allowed_vertices(comp, energy, target, h_target)
vertices = vertices[np.lexsort((vertices[:, 0], -vertices[:, 3]))]
interior, hull_dual = strict_interior_point(comp, energy, target, h_target)
assert np.all(comp @ interior < energy - 1e-4)
assert abs(target @ interior - h_target) < 1e-8
assert same_set(vertices,
                dual_hull_vertices(comp, energy, target, h_target, interior))
assert np.all(vertices >= h_target / target - 1e-9)

# ---------------- decomposition energy from explicit reactions ----------------
reactions = []
for group in combinations(range(len(comp)), 4):
    matrix = comp[list(group)].T
    if abs(np.linalg.det(matrix)) > 0.5:
        amounts = np.linalg.solve(matrix, target)
        if amounts.min() > -1e-10:
            full = np.zeros(len(comp))
            full[list(group)] = amounts
            reactions.append(full)
reactions = np.array(reactions)
hull = (reactions @ energy).min()
best_reaction = reactions[np.argmin(reactions @ energy)]
margin = hull - h_target
assert abs(hull - hull_dual) < 1e-8 and margin > 0

# ---------------- random phase sets: emptiness and vertices ----------------
n_empty = n_filled = 0
for trial in range(80):
    extra = rng.integers(0, 4, size=(5, 4))
    extra[:, 3] += 1
    r_comp = np.vstack([np.eye(4), extra]).astype(float)
    r_energy = np.r_[np.zeros(4), -rng.uniform(0.5, 2.0, 5) * extra.sum(axis=1)]
    r_target = rng.integers(1, 4, 4).astype(float)
    r_hull = linprog(r_energy, A_eq=r_comp.T, b_eq=r_target, bounds=(0, None)).fun
    offset = rng.choice([-1, 1]) * rng.uniform(0.02, 0.6)
    found = allowed_vertices(r_comp, r_energy, r_target, r_hull + offset)
    assert (len(found) > 0) == (offset < 0)
    if offset < 0:
        inside, _ = strict_interior_point(r_comp, r_energy, r_target,
                                          r_hull + offset)
        assert same_set(found, dual_hull_vertices(
            r_comp, r_energy, r_target, r_hull + offset, inside))
        n_filled += 1
    else:
        n_empty += 1
assert n_empty > 10 and n_filled > 10

# ---------------- redundant phases ----------------
active = np.abs(vertices @ comp.T - energy) < 1e-7
redundant = ~active.any(axis=0)
assert same_set(vertices, allowed_vertices(comp[~redundant], energy[~redundant],
                                           target, h_target))
for index in np.flatnonzero(~redundant):
    rest = np.arange(len(comp)) != index
    assert not same_set(vertices, allowed_vertices(comp[rest], energy[rest],
                                                   target, h_target))

# ---------------- slices at fixed oxygen potential ----------------
oxygen_row = np.array([0.0, 0.0, 0.0, 1.0])


def slice_vertices(mu_o, c=comp, h=energy, ht=h_target):
    return allowed_vertices(c, h, np.array([target, oxygen_row]),
                            np.array([ht, mu_o]))


def slice_area(mu_o, c=comp, h=energy, ht=h_target):
    """Area in the (mu_A, mu_B) plane."""
    corners = slice_vertices(mu_o, c, h, ht)
    return ConvexHull(corners[:, :2]).volume if len(corners) > 2 else 0.0


area = slice_area(-1.5)
assert abs(slice_area(-0.2) - area) < 1e-9 and abs(slice_area(-2.8) - area) < 1e-9
assert slice_area(-3.19) < 0.95 * area
corners = slice_vertices(-1.5)
low, high = corners[:, :2].min(axis=0) - 0.01, corners[:, :2].max(axis=0) + 0.01
grid_n = 600
steps = (np.arange(grid_n) + 0.5) / grid_n
grid_a, grid_b = np.meshgrid(low[0] + steps * (high[0] - low[0]),
                             low[1] + steps * (high[1] - low[1]))
grid_d = h_target - grid_a - grid_b + 4 * 1.5
grid = np.stack([grid_a, grid_b, grid_d, np.full_like(grid_a, -1.5)], axis=-1)
counted = np.mean(np.all(grid @ comp.T <= energy, axis=-1)) * np.prod(high - low)
assert abs(counted / area - 1) < 0.02  # finite grid cells along the edges

# a peroxide DO2 has other valences and breaks the constant cross-section
peroxide_energy = -3.58
comp_per = np.vstack([comp, [0, 0, 1, 2]])
energy_per = np.r_[energy, peroxide_energy]
area_per_rich = slice_area(0.0, comp_per, energy_per)
assert area_per_rich < 0.9 * area
assert abs(slice_area(-1.5, comp_per, energy_per) - area) < 1e-9

# ---------------- oxygen window and defect energies ----------------
mu_o_min, mu_o_max = vertices[:, 3].min(), vertices[:, 3].max()
h_of = dict(zip(names, energy))
assert abs(mu_o_min - (h_target - (h_of["ABD2O5"] + h_of["B2DO4"]) / 3)) < 1e-9
vacancy_base, antisite_base = 3.7, 2.0
antisite_row = np.array([1.0, 0.0, -1.0, 0.0])
vacancy = vacancy_base + vertices[:, 3]
antisite = antisite_base + vertices @ antisite_row
for row, base, values in ((oxygen_row, vacancy_base, vacancy),
                          (antisite_row, antisite_base, antisite)):
    for sign, extreme in ((1, values.min()), (-1, values.max())):
        lp = linprog(sign * row, A_ub=comp, b_ub=energy, A_eq=target[None, :],
                     b_eq=[h_target], bounds=(None, None))
        assert abs(base + sign * lp.fun - extreme) < 1e-7

# ---------------- oxygen gas (rough molecular constants) ----------------
temperature = 673.0
kt = k_ev * temperature
mass = 32 * const.atomic_mass
theta_rot, theta_vib = 2.1, 2300.0


def gas_mu_o(t, p_torr):
    wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * t)
    q = const.k * t / (p_torr * const.torr * wavelength**3)
    q *= 3 * t / (2 * theta_rot) / (1 - np.exp(-theta_vib / t))
    return -0.5 * k_ev * t * np.log(q)


box = 1e-6
levels = np.arange(1, 1000001, dtype=float)
q_line = np.exp(-const.h**2 * levels**2
                / (8 * mass * box**2 * const.k * temperature)).sum()
odd_j = np.arange(1, 400, 2)
q_rot = ((2 * odd_j + 1) * np.exp(-theta_rot * odd_j * (odd_j + 1)
                                  / temperature)).sum()
q_vib = np.exp(-theta_vib * np.arange(60) / temperature).sum()
p_air, p_vac = 160.0, 1e-6
q_sum = (q_line / box)**3 * const.k * temperature / (p_air * const.torr)
mu_sum = -0.5 * kt * np.log(q_sum * 3 * q_rot * q_vib)
mu_air, mu_vac = gas_mu_o(temperature, p_air), gas_mu_o(temperature, p_vac)
assert abs(mu_sum - mu_air) < 1e-4


def log_pressure(mu_o):
    return brentq(lambda x: gas_mu_o(temperature, 10.0**x) - mu_o, -90, 40)


log_p_min, log_p_max = log_pressure(mu_o_min), log_pressure(mu_o_max)
closed = np.log10(p_air) + 2 * (mu_o_min - mu_air) / (kt * np.log(10))
assert abs(closed - log_p_min) < 1e-6
slice_air, slice_vac = slice_vertices(mu_air), slice_vertices(mu_vac)

# ---------------- sizes of neglected effects ----------------
# random errors of compound energies
sigma_atom = 0.010
atoms = comp.sum(axis=1)
draws = 20000
h_random = energy + (sigma_atom * atoms * is_compound
                     * rng.standard_normal((draws, len(comp))))
t_random = h_target + sigma_atom * target.sum() * rng.standard_normal(draws)
stable_fraction = np.mean((h_random @ reactions.T).min(axis=1) > t_random)
sigma_reaction = sigma_atom * np.sqrt(
    target.sum()**2 + np.sum((best_reaction * atoms * is_compound)**2))
assert stable_fraction <= norm.cdf(margin / sigma_reaction) + 0.015

# ideal mixing of one B and one D over two equivalent sites per formula unit
sites = 20000
log_ways = np.log(np.arange(sites + 1, 2 * sites + 1)
                  / np.arange(1, sites + 1)).sum()
assert abs(log_ways / sites - 2 * np.log(2)) < 1e-3
disorder = 2 * kt * np.log(2)
area_disorder = slice_area(-1.5, ht=h_target - disorder)
assert area_disorder > area


# thermal vibrations of solids, harmonic modes with rough quanta
def thermal_mode(quantum):
    return kt * np.log(1 - np.exp(-quantum / kt))


assert abs(thermal_mode(0.04)
           + kt * np.log(np.exp(-0.04 * np.arange(2000) / kt).sum())) < 1e-10
vib_oxide = 3 * target.sum() * (thermal_mode(0.0404) - thermal_mode(0.04))
vib_limit = (3 * thermal_mode(0.05)
             + (2 / 3) * 3 * (thermal_mode(0.02) - thermal_mode(0.01)))

# amorphous excess energy: target alone, then all oxides alike
excess = 0.05
h_amorphous = h_target + excess * target.sum()
assert len(allowed_vertices(comp, energy, target, h_amorphous)) == 0
energy_am = energy + excess * atoms * is_compound
margin_am = (reactions @ energy_am).min() - h_amorphous
area_am = slice_area(-1.5, h=energy_am, ht=h_amorphous)
mu_o_min_am = allowed_vertices(comp, energy_am, target, h_amorphous)[:, 3].min()
assert abs(margin_am - margin) < 1e-9 and abs(area_am - area) < 1e-9
assert abs(mu_o_min_am - mu_o_min - 5 * excess / 3) < 1e-9

# ---------------- output ----------------
print(f"H(ABDO4) = {h_target:.2f} eV per formula unit")
for name, value in zip(names, energy):
    if value != 0:
        print(f"H({name}) = {value:.2f} eV per formula unit")
n_sets = len(list(combinations(range(len(comp)), 3)))
print(f"half-spaces {len(comp)}, candidate sets {n_sets}, vertices {len(vertices)}")
print("vertices: mu_A, mu_B, mu_D, mu_O (eV); coexisting phases")
for point, flags in zip(vertices, active):
    label = " + ".join(np.array(names)[flags])
    print(" ".join(f"{x + 0.0:8.4f}" for x in np.round(point, 9)), " ", label)
print("redundant phases:", ", ".join(np.array(names)[redundant]))
print(f"E_hull = {hull:.4f} eV, margin = {margin:.4f} eV per formula unit")
print("one of two tied best decompositions:", " + ".join(
    f"{w:.4f} {name}" for w, name in zip(best_reaction, names) if w > 1e-9))
print(f"random phase sets: {n_filled} non-empty, {n_empty} empty, all agree")
print(f"mu_O window: {mu_o_min:.4f} to {mu_o_max + 0.0:.4f} eV")
print(f"slice area in (mu_A, mu_B): {area:.6f} eV^2; by grid {counted:.6f} eV^2")
print(f"slice area at mu_O = -3.19 eV: {slice_area(-3.19):.6f} eV^2")
print(f"with DO2 at {peroxide_energy:.2f} eV, area at mu_O = 0: "
      f"{area_per_rich:.6f} eV^2")
print(f"T = {temperature:.0f} K, kT = {kt:.5f} eV")
print(f"O2 inputs: theta_rot {theta_rot} K, theta_vib {theta_vib:.0f} K (rough)")
for pressure, mu_o, cut in ((p_air, mu_air, slice_air), (p_vac, mu_vac, slice_vac)):
    print(f"p(O2) = {pressure:g} Torr: mu_O = {mu_o:.4f} eV, "
          f"E(V_O) = {vacancy_base + mu_o:.3f} eV")
    for column, cation in enumerate("ABD"):
        print(f"  mu_{cation}: {cut[:, column].min():.4f} to "
              f"{cut[:, column].max():.4f} eV")
    anti = antisite_base + cut @ antisite_row
    print(f"  E(D_A): {anti.min():.4f} to {anti.max():.4f} eV")
print(f"log10(p/Torr) at mu_O limits: {log_p_min:.1f} and {log_p_max:.1f}")
print(f"defect energies at mu = 0: V_O {vacancy_base} eV, D_A {antisite_base} eV")
print(f"E(V_O) over polytope: {vacancy.min():.4f} to {vacancy.max():.4f} eV")
print(f"E(D_A) over polytope: {antisite.min():.4f} to {antisite.max():.4f} eV")
print(f"energy error {sigma_atom * 1000:.0f} meV/atom: reaction error "
      f"{sigma_reaction:.3f} eV, stable in {100 * stable_fraction:.0f} %")
print(f"B/D disorder: {disorder:.4f} eV per formula unit, "
      f"area becomes {area_disorder:.5f} eV^2")
print(f"1 % higher phonon frequencies (40 meV), thermal part: {vib_oxide:.4f} eV per formula unit")
print(f"solid vibrations shift lower mu_O limit by {vib_limit:.3f} eV (rough)")
print(f"amorphous excess {excess:.2f} eV/atom = {excess * target.sum():.2f} eV "
      "per formula unit")
print("  target alone: polytope empty")
print(f"  all oxides: margin {margin_am:.4f} eV, lower mu_O {mu_o_min_am:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
H(ABDO4) = -13.90 eV per formula unit
H(A2O3) = -9.50 eV per formula unit
H(B2O3) = -11.00 eV per formula unit
H(DO) = -3.50 eV per formula unit
H(B2DO4) = -14.60 eV per formula unit
H(ABD2O5) = -17.45 eV per formula unit
half-spaces 9, candidate sets 84, vertices 8
vertices: mu_A, mu_B, mu_D, mu_O (eV); coexisting phases
 -4.8250  -5.5250  -3.5500   0.0000   O2 + B2DO4 + ABD2O5
 -4.8000  -5.5000  -3.6000   0.0000   O2 + B2O3 + B2DO4
 -4.7500  -5.5000  -3.6500   0.0000   O2 + A2O3 + B2O3
 -4.7500  -5.6000  -3.5500   0.0000   O2 + A2O3 + ABD2O5
  0.0000  -0.7500  -0.4833  -3.1667   A + A2O3 + B2O3
  0.0000  -0.8500  -0.3833  -3.1667   A + A2O3 + ABD2O5
  0.0000  -0.7000  -0.4000  -3.2000   A + B2O3 + B2DO4
  0.0000  -0.7000  -0.3333  -3.2167   A + B2DO4 + ABD2O5
redundant phases: B, D, DO
E_hull = -13.8500 eV, margin = 0.0500 eV per formula unit
one of two tied best decompositions: 0.3333 A2O3 + 0.3333 B2DO4 + 0.3333 ABD2O5
random phase sets: 41 non-empty, 39 empty, all agree
mu_O window: -3.2167 to 0.0000 eV
slice area in (mu_A, mu_B): 0.004375 eV^2; by grid 0.004378 eV^2
slice area at mu_O = -3.19 eV: 0.001488 eV^2
with DO2 at -3.58 eV, area at mu_O = 0: 0.002350 eV^2
T = 673 K, kT = 0.05799 eV
O2 inputs: theta_rot 2.1 K, theta_vib 2300 K (rough)
p(O2) = 160 Torr: mu_O = -0.7417 eV, E(V_O) = 2.958 eV
  mu_A: -3.7124 to -3.6374 eV
  mu_B: -4.4874 to -4.3874 eV
  mu_D: -2.9083 to -2.8083 eV
  E(D_A): 1.0959 to 1.2709 eV
p(O2) = 1e-06 Torr: mu_O = -1.2895 eV, E(V_O) = 2.410 eV
  mu_A: -2.8907 to -2.8157 eV
  mu_B: -3.6657 to -3.5657 eV
  mu_D: -2.3605 to -2.2605 eV
  E(D_A): 1.3698 to 1.5448 eV
log10(p/Torr) at mu_O limits: -34.9 and 13.3
defect energies at mu = 0: V_O 3.7 eV, D_A 2.0 eV
E(V_O) over polytope: 0.4833 to 3.7000 eV
E(D_A) over polytope: 0.7250 to 2.4833 eV
energy error 10 meV/atom: reaction error 0.081 eV, stable in 67 %
B/D disorder: 0.0804 eV per formula unit, area becomes 0.02404 eV^2
1 % higher phonon frequencies (40 meV), thermal part: 0.0084 eV per formula unit
solid vibrations shift lower mu_O limit by -0.025 eV (rough)
amorphous excess 0.05 eV/atom = 0.35 eV per formula unit
  target alone: polytope empty
  all oxides: margin 0.0500 eV, lower mu_O -3.1333 eV
ALL CHECKS PASSED
```
